# How coherency strain lowers the spinodal of a regular solution: a numerical check

```python
"""Coherent spinodal of an elastically isotropic regular solution.

Result under test:
    k T_chem = 2 Omega c (1-c)
    k T_coh  = 2 (Omega - w) c (1-c),   w = v eta^2 E/(1-nu)
c      fraction of the larger cation      Omega  interaction energy per cation
eta    d ln(a)/dc, a = lattice parameter  v      volume per cation, a^3/4
E, nu  Young modulus and Poisson ratio    Y      E/(1-nu)
Inputs are rough values in the regime of cubic ceria-zirconia.
Energies are in eV, lengths in nm, moduli in GPa, temperatures in K.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

kB = const.k / const.e
GPA = 1e9 * 1e-27 / const.e          # one GPa in eV/nm^3

# Rough inputs
a_zr, a_ce = 0.511, 0.541
omega = 0.50
young, poisson = 230.0, 0.31
c11, c12, c44 = 400.0, 100.0, 60.0
T_anneal = 1273.0
film_thickness = 5.0
softening = 0.10
Y = young / (1 - poisson)


def lattice(c):
    return a_zr + (a_ce - a_zr) * c


def mismatch(c):
    return (a_ce - a_zr) / lattice(c)


def site_volume(c):
    return lattice(c)**3 / 4


def strain_energy(c, modulus=Y):
    """w in eV per cation."""
    return site_volume(c) * mismatch(c)**2 * modulus * GPA


def T_chem(c):
    return 2 * omega * c * (1 - c) / kB


def T_coh(c, modulus=Y):
    return 2 * (omega - strain_energy(c, modulus)) * c * (1 - c) / kB


def stiffness_matrix(b11, b12, b44):
    C = np.diag([b11] * 3 + [b44] * 3).astype(float)
    C[:3, :3] += b12 * (np.ones((3, 3)) - np.eye(3))
    return C


n_grid = 5


def composition_hessian(C):
    """Elastic Hessian for all composition patterns in a periodic box.

    Displacements and mean strains are eliminated by least squares.
    The stress-free strain is the composition change times the unit tensor.
    """
    wave = 2 * np.pi * np.fft.fftfreq(n_grid)
    one = np.eye(n_grid)
    D = np.real(np.fft.ifft(1j * wave[:, None] * np.fft.fft(one, axis=0),
                            axis=0))
    Dx = np.kron(np.kron(D, one), one)
    Dy = np.kron(np.kron(one, D), one)
    Dz = np.kron(np.kron(one, one), D)
    m = n_grid**3
    Z = np.zeros((m, m))
    strain = np.block([[Dx, Z, Z], [Z, Dy, Z], [Z, Z, Dz],
                       [Z, Dz, Dy], [Dz, Z, Dx], [Dy, Dx, Z]])
    strain = np.hstack([strain, np.kron(np.eye(6), np.ones((m, 1)))])
    weight = np.kron(np.linalg.cholesky(C).T, np.eye(m))
    dilation = np.array([[1.0], [1.0], [1.0], [0.0], [0.0], [0.0]])
    source = weight @ np.kron(dilation, np.eye(m))
    A = weight @ strain
    solution = np.linalg.lstsq(A, source, rcond=1e-10)[0]
    residual = source - A @ solution
    return residual.T @ residual


# Elastic energy of every zero-mean pattern, isotropic solid
shear = young / (2 * (1 + poisson))
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
H_iso = composition_hessian(stiffness_matrix(lame + 2 * shear, lame, shear))
modes = np.linalg.eigvalsh(H_iso)
assert abs(modes[0]) < 1e-6 * Y                  # uniform change is free
assert np.allclose(modes[1:], 2 * Y, rtol=1e-7)  # all others cost the same
box_stiffness = modes[1]


# Spinodals from counted configurations and the numerical stiffness
def site_free_energy(c, T):
    N = 1e6
    entropy = (gammaln(N + 1) - gammaln(c * N + 1)
               - gammaln((1 - c) * N + 1)) / N
    return omega * c * (1 - c) - kB * T * entropy


def chemical_curvature(c, T):
    h = 1e-3
    return (site_free_energy(c + h, T) - 2 * site_free_energy(c, T)
            + site_free_energy(c - h, T)) / h**2


def numerical_spinodal(c, elastic):
    return brentq(lambda T: chemical_curvature(c, T) + elastic, 1.0, 8000.0)


root_chem, root_coh = {}, {}
for c in (0.2, 0.5):
    h = 1e-5
    slope = (np.log(lattice(c + h)) - np.log(lattice(c - h))) / (2 * h)
    elastic = site_volume(c) * slope**2 * box_stiffness * GPA
    root_chem[c] = numerical_spinodal(c, 0.0)
    root_coh[c] = numerical_spinodal(c, elastic)
    assert abs(root_chem[c] - T_chem(c)) < 0.1
    assert abs(root_coh[c] - T_coh(c)) < 0.1

# Mismatch that removes the coherent spinodal, tested close to zero kelvin
eta_star = np.sqrt(omega / (site_volume(0.5) * Y * GPA))
for factor, stable in ((0.99, False), (1.01, True)):
    elastic = (site_volume(0.5) * (factor * eta_star)**2
               * box_stiffness * GPA)
    lowest = min(chemical_curvature(x, 1.0) + elastic
                 for x in np.linspace(0.05, 0.95, 91))
    assert (lowest > 0) == stable


# Cubic anisotropy: modulus for a plane wave along direction n
def direction_modulus(n):
    n = np.asarray(n, float) / np.linalg.norm(n)
    G = (c12 + c44) * np.outer(n, n)
    np.fill_diagonal(G, c11 * n**2 + c44 * (1 - n**2))
    s = c11 + 2 * c12
    return 0.5 * (3 * s - s**2 * n @ np.linalg.solve(G, n))


H_cubic = composition_hessian(stiffness_matrix(c11, c12, c44))
grid = np.indices((n_grid,) * 3).reshape(3, -1)
for direction in ((1, 0, 0), (1, 1, 0), (1, 1, 1)):
    pattern = np.cos(2 * np.pi * np.array(direction) @ grid / n_grid)
    measured = 0.5 * pattern @ H_cubic @ pattern / (pattern @ pattern)
    assert abs(measured / direction_modulus(direction) - 1) < 1e-7
Y100 = direction_modulus((1, 0, 0))
Y111 = direction_modulus((1, 1, 1))
rng = np.random.default_rng(1)
scan = [direction_modulus(n) for n in rng.normal(size=(5000, 3))]
assert min(scan) >= Y111 - 1e-8 and max(scan) <= Y100 + 1e-8

# Free surface z = 0 of a solid filling z > 0, modulation along x
x, z = sp.symbols('x z', real=True)
q, Es, nus, t0 = sp.symbols('q E nu t0', positive=True)
theta = t0 * sp.exp(-q * z) * sp.cos(q * x)
ux = (1 + nus) * t0 * sp.exp(-q * z) * sp.sin(q * x) / q
uz = -(1 + nus) * t0 * sp.exp(-q * z) * sp.cos(q * x) / q
exz = (sp.diff(ux, z) + sp.diff(uz, x)) / 2
elastic_strain = sp.Matrix([[sp.diff(ux, x) - theta, 0, exz],
                            [0, -theta, 0],
                            [exz, 0, sp.diff(uz, z) - theta]])
mu_s = Es / (2 * (1 + nus))
lam_s = Es * nus / ((1 + nus) * (1 - 2 * nus))
stress = (2 * mu_s * elastic_strain
          + lam_s * elastic_strain.trace() * sp.eye(3))
for i, j in ((0, 0), (0, 2), (2, 2)):
    assert sp.simplify(stress[i, j]) == 0
assert sp.simplify(stress[1, 1] + Es * theta) == 0
density = sum(stress[i, j] * elastic_strain[i, j]
              for i in range(3) for j in range(3)) / 2
assert sp.simplify(density - Es * theta**2 / 2) == 0
Y_surface = young / 2
surface_ratio = Y_surface / Y

# Short wavelength: bond sum over the 12 nearest cations
a_mid = lattice(0.5)
neighbours = np.array([p for p in itertools.product((-1, 0, 1), repeat=3)
                       if sum(abs(i) for i in p) == 2]) * a_mid / 2
assert len(neighbours) == 12
q_film = 2 * np.pi / film_thickness
bond_loss = 1 - np.mean(np.cos(q_film * neighbours[:, 0]))
d_bond = a_mid / np.sqrt(2)
assert abs(bond_loss / (q_film**2 * d_bond**2 / 6) - 1) < 0.02
gradient_drop = 2 * omega * bond_loss * 0.25 / kB

# Short-range order: a bond passes on the correlation tanh(J/kT)
coupling = 0.37
numerator = partition = 0.0
for s in itertools.product((-1, 1), repeat=4):
    boltz = np.exp(coupling * sum(s[i] * s[i + 1] for i in range(3)))
    numerator += s[0] * s[3] * boltz
    partition += boltz
assert abs(numerator / partition - np.tanh(coupling)**3) < 1e-12
z_bonds = len(neighbours)
J = omega / (2 * z_bonds)
T_tree = brentq(lambda T: (z_bonds - 1) * np.tanh(J / (kB * T)) - 1,
                300.0, 8000.0)
assert T_tree < T_chem(0.5)

peak = minimize_scalar(lambda c: -T_coh(c), bounds=(0.2, 0.8),
                       method='bounded', options={'xatol': 1e-8})

print(f"Lattice parameter, c=0: {a_zr:.3f} nm")
print(f"Lattice parameter, c=1: {a_ce:.3f} nm")
print(f"Interaction energy Omega: {omega:.2f} eV per cation")
print(f"Young modulus E: {young:.0f} GPa")
print(f"Poisson ratio nu: {poisson:.2f}")
print(f"Coherency modulus Y=E/(1-nu): {Y:.1f} GPa")
print(f"Box test, lowest nonuniform stiffness/2: {modes[1]/2:.1f} GPa")
print(f"Box test, highest stiffness/2: {modes[-1]/2:.1f} GPa")
print(f"Anneal temperature: {T_anneal:.0f} K")
for c in (0.2, 0.5):
    print(f"c={c}: lattice parameter {lattice(c):.4f} nm")
    print(f"c={c}: eta {mismatch(c):.5f}")
    print(f"c={c}: volume per cation {site_volume(c):.5f} nm^3")
    print(f"c={c}: strain energy w {strain_energy(c):.4f} eV per cation")
    print(f"c={c}: relative fall w/Omega {strain_energy(c)/omega:.3f}")
    print(f"c={c}: chemical spinodal {T_chem(c):.0f} K")
    print(f"c={c}: coherent spinodal {T_coh(c):.0f} K")
    print(f"c={c}: fall {T_chem(c)-T_coh(c):.0f} K")
    print(f"c={c}: numerical roots {root_chem[c]:.0f}, {root_coh[c]:.0f} K")
print(f"Top of coherent spinodal: c={peak.x:.3f}, T={-peak.fun:.0f} K")
print(f"Threshold mismatch eta* at c=0.5: {eta_star:.4f}")
print(f"Cubic constants C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Cubic modulus along 100 (stiffest): {Y100:.1f} GPa")
print(f"Cubic modulus along 111 (softest): {Y111:.1f} GPa")
print(f"Supposed softening when hot: {100*softening:.0f} %")
print(f"Surface fall / bulk fall: {surface_ratio:.3f}")
for c in (0.2, 0.5):
    hot = 1 - softening
    print(f"c={c}: coherent, cubic anisotropy {T_coh(c, Y111):.0f} K")
    print(f"c={c}: coherent, softened {T_coh(c, hot*Y):.0f} K")
    print(f"c={c}: coherent, both {T_coh(c, hot*Y111):.0f} K")
    print(f"c={c}: bare-surface mode {T_coh(c, Y_surface):.0f} K")
print(f"Film thickness taken as wavelength: {film_thickness:.1f} nm")
print(f"Further fall at that wavelength, c=0.5: {gradient_drop:.0f} K")
print(f"Chemical critical point, bond tree: {T_tree:.0f} K")
print(f"Its shift from random mixing: {T_chem(0.5)-T_tree:.0f} K")
print(f"Dislocation spacing, full misfit: {d_bond/mismatch(0.5):.1f} nm")
print("OK")
```

Running it gives:

```
Lattice parameter, c=0: 0.511 nm
Lattice parameter, c=1: 0.541 nm
Interaction energy Omega: 0.50 eV per cation
Young modulus E: 230 GPa
Poisson ratio nu: 0.31
Coherency modulus Y=E/(1-nu): 333.3 GPa
Box test, lowest nonuniform stiffness/2: 333.3 GPa
Box test, highest stiffness/2: 333.3 GPa
Anneal temperature: 1273 K
c=0.2: lattice parameter 0.5170 nm
c=0.2: eta 0.05803
c=0.2: volume per cation 0.03455 nm^3
c=0.2: strain energy w 0.2420 eV per cation
c=0.2: relative fall w/Omega 0.484
c=0.2: chemical spinodal 1857 K
c=0.2: coherent spinodal 958 K
c=0.2: fall 899 K
c=0.2: numerical roots 1857, 958 K
c=0.5: lattice parameter 0.5260 nm
c=0.5: eta 0.05703
c=0.5: volume per cation 0.03638 nm^3
c=0.5: strain energy w 0.2462 eV per cation
c=0.5: relative fall w/Omega 0.492
c=0.5: chemical spinodal 2901 K
c=0.5: coherent spinodal 1472 K
c=0.5: fall 1429 K
c=0.5: numerical roots 2901, 1472 K
Top of coherent spinodal: c=0.493, T=1473 K
Threshold mismatch eta* at c=0.5: 0.0813
Cubic constants C11, C12, C44: 400, 100, 60 GPa
Cubic modulus along 100 (stiffest): 450.0 GPa
Cubic modulus along 111 (softest): 257.1 GPa
Supposed softening when hot: 10 %
Surface fall / bulk fall: 0.345
c=0.2: coherent, cubic anisotropy 1163 K
c=0.2: coherent, softened 1048 K
c=0.2: coherent, both 1233 K
c=0.2: bare-surface mode 1547 K
c=0.5: coherent, cubic anisotropy 1799 K
c=0.5: coherent, softened 1615 K
c=0.5: coherent, both 1909 K
c=0.5: bare-surface mode 2408 K
Film thickness taken as wavelength: 5.0 nm
Further fall at that wavelength, c=0.5: 105 K
Chemical critical point, bond tree: 2652 K
Its shift from random mixing: 249 K
Dislocation spacing, full misfit: 6.5 nm
OK
```
